# Substitutional hydrogen in oxides: multicentre bond and shallow-donor condition: a program that tests the result

```python
"""
Hydrogen on an oxygen site: when is it a multicentre-bonded shallow donor?
Result under test: N equivalent cation orbitals couple to H 1s only through
their symmetric sum a, with strength V = sqrt(N) t. The third electron has no
short-range bound state below the conduction edge Ec = 0 if
    N t^2 > (Ec - eH_dressed) (Ec - ea_dressed),
both dressed levels being below Ec. It is then bound only with the help of the
Coulomb tail. The binding is close to the hydrogenic value only if the
scattering length is also small compared with the donor Bohr radius; it grows
smoothly as the threshold is approached and crossed.
Symbols: ea, eH = levels of a and H 1s; g, gv = couplings of a to the
conduction band and of H to the valence band; tau, tauv = chain hoppings;
b = radial spacing; M, L = numbers of valence and conduction chain sites.
Energies are in eV and lengths in nm unless a name says otherwise.
The defect parameters are round model values in a rough ZnO-like regime.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, eigvalsh_tridiagonal, solve_banded
from scipy.optimize import brentq

# ---------- inputs ----------
N = 4
gap, mass, eps_r, b = 3.4, 0.3, 8.5, 0.30
e_cation, w, eH, t = 0.4, -0.8, -4.5, -2.2
g, gv, tauv = 1.0, 0.5, 1.25
U_H, U_a = 8.0, 2.0
eps_inf, phonon = 3.7, 0.07
temperature, donor_density_cm3 = 300.0, 1e17

tau = sc.hbar**2 / (2 * mass * sc.m_e * (b * 1e-9)**2) / sc.e
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * eps_r * b * 1e-9)
bohr = 4 * np.pi * sc.epsilon_0 * eps_r * sc.hbar**2 / (mass * sc.m_e * sc.e**2) * 1e9
E0 = mass * sc.m_e * sc.e**4 / (2 * (4*np.pi*sc.epsilon_0*eps_r)**2 * sc.hbar**2) / sc.e
ea = e_cation + (N - 1) * w
e_other = e_cation - w
V = np.sqrt(N) * t


def edge_green(energy, centre, hop):
    """Retarded end-site Green function of a semi-infinite chain."""
    x = np.asarray(energy, dtype=float) - centre
    root = np.sqrt(np.abs(x**2 - 4 * hop**2))
    return np.where(np.abs(x) >= 2 * hop, x - np.sign(x) * root,
                    x - 1j * root) / (2 * hop**2)


def chain(t_value, M, L, tail=0.0):
    """Symmetric sector: valence chain - H - a - conduction chain."""
    j = np.arange(1, L + 1)
    d = np.concatenate([np.full(M, -gap - 2*tauv), [eH, ea], 2*tau - tail/j])
    o = np.concatenate([np.full(M - 1, tauv), [gv, np.sqrt(N)*t_value, g],
                        np.full(L - 1, -tau)])
    return d, o


def level(d, o, k):
    return eigvalsh_tridiagonal(d, o, select='i', select_range=(k, k))[0]


def site_matrix(contacts, M, L):
    """Same model in the original basis of individual cation orbitals."""
    H = np.zeros((M + 1 + N + L,) * 2)
    h, c0, s0 = M, M + 1, M + 1 + N
    for i in range(M):
        H[i, i] = -gap - 2*tauv
        if i:
            H[i, i-1] = H[i-1, i] = tauv
    H[h, h] = eH
    H[h, h-1] = H[h-1, h] = gv
    for i in range(N):
        for k in range(N):
            H[c0+i, c0+k] = e_cation if i == k else w
        H[h, c0+i] = H[c0+i, h] = contacts[i]
        H[s0, c0+i] = H[c0+i, s0] = g / np.sqrt(N)
    for i in range(L):
        H[s0+i, s0+i] = 2*tau
        if i:
            H[s0+i, s0+i-1] = H[s0+i-1, s0+i] = -tau
    return H


# ---------- symmetry reduction and electron counting ----------
M, L = 100, 300
full = np.linalg.eigvalsh(site_matrix([t]*N, M, L))
reduced = np.sort(np.append(eigvalsh_tridiagonal(*chain(t, M, L)), [e_other]*(N-1)))
assert np.allclose(full, reduced, atol=1e-9)
extra_on = int(np.sum(full < 0)) - M
extra_off = int(np.sum(np.linalg.eigvalsh(site_matrix([0]*N, M, L)) < 0)) - M
extra_one = int(np.sum(np.linalg.eigvalsh(site_matrix([t]+[0]*(N-1), M, L)) < 0)) - M
assert (extra_on, extra_off, extra_one) == (1, 2, 2)

# An octahedron has four near and one opposite neighbour for each orbital.
octa = np.full((6, 6), -0.3)
for i in range(6):
    octa[i, i] = 0.4
    octa[i, (i + 3) % 6] = -0.1
big = np.zeros((7, 7))
big[:6, :6], big[6, 6] = octa, eH
big[6, :6] = big[:6, 6] = t
ea6 = 0.4 + 4*(-0.3) - 0.1
pair6 = np.linalg.eigvalsh([[ea6, np.sqrt(6)*t], [np.sqrt(6)*t, eH]])
ev6 = np.linalg.eigvalsh(big)
assert np.allclose([ev6[0], ev6[-1]], pair6)

# Generic bands: direct level count against the eliminated 2 x 2 matrix.
rng = np.random.default_rng(4)
seen = set()
for _ in range(300):
    bands = np.concatenate([rng.uniform(-8, -gap, 5), rng.uniform(0.2, 5, 6)])
    mix = 0.7 * rng.normal(size=(11, 2))
    v = 2.5 * rng.normal()
    local = np.array([[rng.uniform(-5, 3), v], [v, rng.uniform(-5, 3)]])
    H = np.block([[np.diag(bands), mix], [mix.T, local]])
    K = local - mix.T @ (mix / bands[:, None])
    negative = int(np.sum(np.linalg.eigvalsh(K) < 0))
    assert np.sum(np.linalg.eigvalsh(H) < 0) == 5 + negative
    seen.add(negative)
assert seen == {0, 1, 2}

# Overlapping orbitals and a nonzero band edge.
outcomes = set()
for _ in range(300):
    p, q = rng.uniform(-6, 3, 2)
    v, s, edge = rng.uniform(-5, 0), rng.uniform(0, 0.7), rng.uniform(-1, 2)
    values = eigh([[p, v], [v, q]], [[1, s], [s, 1]], eigvals_only=True)
    one_below = np.sum(values < edge) == 1
    assert one_below == ((p-edge)*(q-edge) < (v-edge*s)**2)
    outcomes.add(bool(one_below))
assert outcomes == {True, False}

# ---------- multicentre bond ----------
R = np.hypot((ea - eH)/2, V)
E_bond, E_anti = (ea + eH)/2 - R, (ea + eH)/2 + R
h_weight = (1 + (ea - eH)/(2*R))/2
bond_order = abs(V)/(R*np.sqrt(N))


def cluster_ground(t_value):
    H = np.full((N+1, N+1), w)
    np.fill_diagonal(H, e_cation)
    H[N, :] = H[:, N] = t_value
    H[N, N] = eH
    return np.linalg.eigh(H)


vals, vecs = cluster_ground(t)
assert np.allclose([vals[0], vals[-1]], [E_bond, E_anti])
assert np.isclose(vecs[N, 0]**2, h_weight)
step = 1e-4
slope = 2*(cluster_ground(t+step)[0][0] - cluster_ground(t-step)[0][0])/(2*step)
assert np.isclose(slope/(2*N), bond_order, rtol=1e-6)
d, o = chain(t, M, 400)
_, states = eigh_tridiagonal(d, o)
h_embedded = 2*np.sum(states[M, :M+1]**2)

# ---------- vacancy level and critical coupling ----------
vac_numeric = level(np.append(ea, np.full(400, 2*tau)),
                    np.append(g, np.full(399, -tau)), 0)
vac = brentq(lambda E: E - ea - g**2*float(np.real(edge_green(E, 2*tau, tau))), -7, -1e-6)
assert np.isclose(vac, vac_numeric, atol=1e-8)
assert -gap < vac < 0
eH_dressed = eH + gv**2*float(np.real(edge_green(0., -gap-2*tauv, tauv)))
ea_dressed = ea - g**2/tau
t_crit = np.sqrt(eH_dressed*ea_dressed/N)
t_isolated = np.sqrt(eH*ea/N)
t_numeric = brentq(lambda s: level(*chain(s, 40, 4000), 41), 1.2, 2.2, xtol=1e-8)
# The finite conduction chain changes its edge Green function by about 1/L.
assert np.isclose(t_crit, t_numeric, rtol=1e-3)

# ---------- scattering length and donor level ----------
D = -eH_dressed/(V**2 - eH_dressed*ea)
lam = g**2*D/tau
a_s = -b*lam/(1-lam)
d, o = chain(t, 60, 300)
banded = np.zeros((3, len(d)))
banded[0, 1:], banded[1], banded[2, :-1] = o, d, o
source = np.zeros(len(d))
source[-1] = tau
u = solve_banded((1, 1), banded, source)
a_s_numeric = b*(300 - u[-1]/(u[-1]-u[-2]))
assert np.isclose(a_s, a_s_numeric, rtol=1e-6)

j = np.arange(1, 801)
pure = -level(2*tau - coulomb/j, np.full(799, -tau), 0)
pure_formula = np.sqrt(4*tau**2 + coulomb**2) - 2*tau
assert np.isclose(pure, pure_formula, rtol=1e-8)
assert np.isclose(pure, E0, rtol=0.02)  # finite radial spacing

# Large-radius limit; remaining error is of order (b/a) log(a/b).
ratio = 0.001
tail = 2*tau*ratio
weak_E0 = tail**2/(2*tau + np.sqrt(4*tau**2 + tail**2))
weak_E = -level(*chain(t, 40, 15000, tail), 41)
limit_test = (weak_E/weak_E0 - 1)/(-4*a_s*ratio/b)
assert abs(limit_test - 1) < 0.02

d, o = chain(t, M, 800, coulomb)
val, vec = eigh_tridiagonal(d, o, select='i', select_range=(M+1, M+1))
E_donor, psi = -val[0], vec[:, 0]
core_weight = psi[M]**2 + psi[M+1]**2
mean_radius = np.sum(psi[M+2:]**2*j*b)/np.sum(psi[M+2:]**2)
assert 0 < E_donor < 0.1*gap
first_order = E0*(1 - 4*a_s/bohr)

# ---------- antibonding resonance ----------
grid = np.arange(0.0002, 4*tau, 0.0002)
anti_a = h_weight
anti_h = 1 - h_weight


def resonance(coupling):
    A = grid - ea - coupling**2*edge_green(grid, 2*tau, tau)
    B = grid - eH - gv**2*edge_green(grid, -gap-2*tauv, tauv)
    G = (anti_a*B + anti_h*A + 2*np.sqrt(anti_a*anti_h)*abs(V))/(A*B - V**2)
    density = -G.imag/np.pi
    width = np.sum(density > density.max()/2)*(grid[1]-grid[0])
    return grid[np.argmax(density)], width


def golden_width(coupling):
    return -2*anti_a*coupling**2*float(np.imag(edge_green(E_anti, 2*tau, tau)))


assert np.isclose(resonance(0.2)[1], golden_width(0.2), rtol=0.05)
peak, width = resonance(g)

# ---------- neglected on-site correlation: exact two-orbital Fock space ----------
lower, parity, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
ops = []
for k in range(4):
    op = np.array([[1.]])
    for i in range(4):
        op = np.kron(op, parity if i < k else lower if i == k else one)
    ops.append(op)
num = [c.T @ c for c in ops]
bare_a, bare_H = ea - U_a*(1-h_weight), eH - U_H*h_weight
HF = (bare_a*(num[0]+num[1]) + bare_H*(num[2]+num[3])
      + U_a*num[0]@num[1] + U_H*num[2]@num[3])
for s in (0, 1):
    hop = ops[s].T @ ops[s+2]
    HF += V*(hop + hop.T)
count = np.rint(np.diag(sum(num))).astype(int)
sector = [np.linalg.eigvalsh(HF[np.ix_(count == n, count == n)])[0] for n in (2, 3)]
addition = sector[1] - sector[0]
mean_field = 2*E_bond - U_H*h_weight**2 - U_a*(1-h_weight)**2
assert sector[0] <= mean_field + 1e-10
assert sector[1] <= mean_field + E_anti + 1e-10
assert addition > 0

# ---------- temperature, density, polaron, relaxation and field ----------
kT = sc.k*temperature/sc.e
Nc = 2*(2*np.pi*mass*sc.m_e*sc.k*temperature/sc.h**2)**1.5*1e-6
mass_action = Nc/2*np.exp(-E_donor/kT)
free = 2*donor_density_cm3/(1 + np.sqrt(1 + 4*donor_density_cm3/mass_action))


def neutrality(mu):
    integral = quad(lambda x: 2*x*x/(np.exp(x*x-mu/kT)+1), 0, 8)[0]
    n = Nc*2/np.sqrt(np.pi)*integral
    ionized = donor_density_cm3/(1 + 2*np.exp((mu+E_donor)/kT))
    return n/ionized - 1


mu = brentq(neutrality, -0.6, 0.1)
free_FD = donor_density_cm3/(1 + 2*np.exp((mu+E_donor)/kT))
assert np.isclose(free, free_FD, rtol=0.02)
mott = (0.25/(bohr*1e-7))**3
rydberg = sc.physical_constants['Rydberg constant times hc in eV'][0]
alpha = np.sqrt(rydberg*mass/phonon)*(1/eps_inf - 1/eps_r)
stretch = np.sqrt(abs(t)/t_crit) - 1
field = 10*E_donor/bohr

# ---------- output ----------
def show(label, value, unit='', form='.4f'):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("Energies are relative to the conduction edge unless called binding")
show("Cation neighbours N", N, form='d')
show("Band gap", gap, "eV", '.2f')
show("Effective mass / electron mass", mass, form='.2f')
show("Static relative permittivity", eps_r, form='.2f')
show("Radial spacing b", b, "nm", '.2f')
show("Cation orbital energy", e_cation, "eV", '.2f')
show("Cation-cation coupling w", w, "eV", '.2f')
show("Hydrogen level eH", eH, "eV", '.2f')
show("Hydrogen-cation coupling t", t, "eV", '.2f')
show("Conduction coupling g", g, "eV", '.2f')
show("Valence coupling gv", gv, "eV", '.2f')
show("Valence chain hopping", tauv, "eV", '.2f')
show("Conduction chain hopping tau", tau, "eV")
show("Symmetric cation level ea", ea, "eV")
show("Other cation levels", e_other, "eV")
show("Collective coupling V", V, "eV")
show("Isolated bonding level", E_bond, "eV")
show("Isolated antibonding level", E_anti, "eV")
show("Bond order per H-cation contact", bond_order)
show("H electrons, isolated bond", 2*h_weight)
show("H electrons, embedded defect", h_embedded)
show("Embedded vacancy level without H", vac, "eV")
show("Extra states below edge, all contacts", extra_on, form='d')
show("Extra states below edge, no contacts", extra_off, form='d')
show("Extra states below edge, one contact", extra_one, form='d')
show("Dressed ea at band edge", ea_dressed, "eV")
show("Dressed eH at band edge", eH_dressed, "eV")
show("Critical |t|, isolated", t_isolated, "eV")
show("Critical |t|, embedded formula", t_crit, "eV")
show("Critical |t|, diagonalization", t_numeric, "eV")
show("Central-cell strength lambda", lam)
show("Scattering length", a_s, "nm")
show("Donor Bohr radius", bohr, "nm")
show("Hydrogenic binding energy", E0*1000, "meV", '.2f')
show("Chain Coulomb binding, no central cell", pure*1000, "meV", '.2f')
show("First-order binding with scattering", first_order*1000, "meV", '.2f')
show("Full-model donor binding", E_donor*1000, "meV", '.2f')
show("Large-radius shift / predicted shift", limit_test)
show("Donor weight on H and a", 100*core_weight, "%", '.3f')
show("Donor mean radius", mean_radius, "nm", '.3f')
show("Antibonding resonance peak", peak, "eV", '.3f')
show("Antibonding resonance full width", width, "eV", '.3f')
show("Weak-coupling width formula at actual g", golden_width(g), "eV", '.3f')
show("On-site repulsion on H", U_H, "eV", '.2f')
show("On-site repulsion on a", U_a, "eV", '.2f')
show("Correlated third-electron addition energy", addition, "eV")
show("High-frequency relative permittivity", eps_inf, form='.2f')
show("Optical phonon energy", phonon*1000, "meV", '.1f')
show("Polaron coupling alpha", alpha, form='.3f')
show("Weak-coupling polaron mass increase", 100*alpha/6, "%", '.1f')
show("Outward stretch to threshold, t ~ d^-2, w fixed", 100*stretch, "%", '.1f')
show("Temperature", temperature, "K", '.1f')
show("Donor density", donor_density_cm3, "cm^-3", '.2e')
show("Ionized donor fraction, no screening or excited states", 100*free/donor_density_cm3, "%", '.1f')
show("Mott density estimate, hydrogenic radius", mott, "cm^-3", '.2e')
show("Field scale binding/(e Bohr radius)", field, "MV/cm", '.3f')
print("all tests passed")
```

Printed output:

```
Energies are relative to the conduction edge unless called binding
Cation neighbours N: 4
Band gap: 3.40 eV
Effective mass / electron mass: 0.30
Static relative permittivity: 8.50
Radial spacing b: 0.30 nm
Cation orbital energy: 0.40 eV
Cation-cation coupling w: -0.80 eV
Hydrogen level eH: -4.50 eV
Hydrogen-cation coupling t: -2.20 eV
Conduction coupling g: 1.00 eV
Valence coupling gv: 0.50 eV
Valence chain hopping: 1.25 eV
Conduction chain hopping tau: 1.4111 eV
Symmetric cation level ea: -2.0000 eV
Other cation levels: 1.2000 eV
Collective coupling V: -4.4000 eV
Isolated bonding level: -7.8241 eV
Isolated antibonding level: 1.3241 eV
Bond order per H-cation contact: 0.4810
H electrons, isolated bond: 1.2733
H electrons, embedded defect: 1.2570
Embedded vacancy level without H: -2.2171 eV
Extra states below edge, all contacts: 1
Extra states below edge, no contacts: 2
Extra states below edge, one contact: 2
Dressed ea at band edge: -2.7087 eV
Dressed eH at band edge: -4.4555 eV
Critical |t|, isolated: 1.5000 eV
Critical |t|, embedded formula: 1.7370 eV
Critical |t|, diagonalization: 1.7369 eV
Central-cell strength lambda: 0.3022
Scattering length: -0.1299 nm
Donor Bohr radius: 1.4993 nm
Hydrogenic binding energy: 56.49 meV
Chain Coulomb binding, no central cell: 55.94 meV
First-order binding with scattering: 76.07 meV
Full-model donor binding: 69.58 meV
Large-radius shift / predicted shift: 1.0043
Donor weight on H and a: 1.679 %
Donor mean radius: 1.828 nm
Antibonding resonance peak: 1.022 eV
Antibonding resonance full width: 0.777 eV
Weak-coupling width formula at actual g: 0.765 eV
On-site repulsion on H: 8.00 eV
On-site repulsion on a: 2.00 eV
Correlated third-electron addition energy: 1.5349 eV
High-frequency relative permittivity: 3.70
Optical phonon energy: 70.0 meV
Polaron coupling alpha: 1.165
Weak-coupling polaron mass increase: 19.4 %
Outward stretch to threshold, t ~ d^-2, w fixed: 12.5 %
Temperature: 300.0 K
Donor density: 1.00e+17 cm^-3
Ionized donor fraction, no screening or excited states: 67.4 %
Mott density estimate, hydrogenic radius: 4.64e+18 cm^-3
Field scale binding/(e Bohr radius): 0.464 MV/cm
all tests passed
```
